# Thermal Hartree-Fock from a Variational Bound on the Grand Potential: verification in Python

```python
"""
Thermal Hartree-Fock: among rho = exp(-sum K_pr a+_p a_r)/Z the grand potential
Omega[rho] = Tr rho (H - mu N + kT ln rho) is minimal at a solution of
    gamma = 1 / (1 + exp((F[gamma] - mu)/kT)),   F = h + v[gamma],
and its value lies above the exact grand potential.
H = sum h_pr a+_p a_r + (1/4) sum w_pqrs a+_p a+_q a_s a_r  (w antisymmetric)
gamma_rp = <a+_p a_r>,  v[gamma]_pr = sum w_pqrs gamma_sq
mu: chemical potential, kT: temperature times Boltzmann constant.
Four spin-orbitals are used, so Fock space has 16 states and every trace is explicit.
Dimer: hopping t = 1 (energy unit), repulsion U, staggered moment m.
"""
import numpy as np
from scipy.optimize import minimize, brentq
from scipy.special import logsumexp, expit

M = 4
ONE = np.eye(M)


def annihilators():
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    sign = np.diag([1.0, -1.0])
    ops = []
    for p in range(M):
        op = np.eye(1)
        for q in range(M):
            op = np.kron(op, sign if q < p else lower if q == p else np.eye(2))
        ops.append(op)
    return ops


A = annihilators()
HOP = np.array([[A[p].T @ A[q] for q in range(M)] for p in range(M)])
HOP_FLAT = HOP.reshape(M * M, -1)


def one_body(k):
    return (np.asarray(k).reshape(-1) @ HOP_FLAT).reshape(2**M, 2**M)


def two_body(w):
    total = np.zeros((2**M, 2**M), complex)
    for p, q, r, s in np.ndindex(M, M, M, M):
        if w[p, q, r, s] != 0:
            total += 0.25 * w[p, q, r, s] * (A[p].T @ A[q].T @ A[s] @ A[r])
    return total


def matfun(a, f):
    e, u = np.linalg.eigh(a)
    return (u * f(e)) @ u.conj().T


def trace(a, b):
    return np.trace(a @ b).real


def field(w, g):
    return np.einsum('pqrs,sq->pr', w, g)


def field_lowest(w):
    """Lowest eigenvalue of the linear map D -> v[D]."""
    return np.linalg.eigvalsh(w.transpose(0, 2, 3, 1).reshape(M * M, M * M))[0]


def fock_average(k, operator):
    """Mean of operator and entropy/k in exp(-K)/Z, from the 16 Fock states."""
    e, u = np.linalg.eigh(one_body(k))
    logp = -e - logsumexp(-e)
    p = np.exp(logp)
    mean = np.sum(p * np.sum(u.conj() * (operator @ u), axis=0).real)
    return mean, -np.sum(p * logp)


def fock_omega(k, h_mu, kT):
    mean, entropy = fock_average(k, h_mu)
    return mean - kT * entropy


def exponent(g):
    return matfun(g, lambda n: np.log((1 - n) / n))


def entropy_of(g):
    n = np.linalg.eigvalsh(g)
    return -np.sum(n * np.log(n) + (1 - n) * np.log(1 - n))


def fermi(f, mu, kT):
    return matfun(f, lambda e: expit(-(e - mu) / kT))


def scf(h, w, mu, kT, start):
    g = start.astype(complex)
    for _ in range(30000):
        change = fermi(h + field(w, g), mu, kT) - g
        if np.abs(change).max() < 1e-12:
            return g
        g = g + 0.2 * change
    raise AssertionError("self-consistency not reached")


def hf_omega(h, w, mu, kT, g):
    v = field(w, g)
    eps = np.linalg.eigvalsh(h + v)
    return -kT * np.sum(np.logaddexp(0, -(eps - mu) / kT)) - 0.5 * trace(v, g)


def exact_thermo(h_mu, kT):
    e = np.linalg.eigvalsh(h_mu)
    omega = -kT * logsumexp(-e / kT)
    mean = np.sum(np.exp((omega - e) / kT) * e)
    return omega, mean, (mean - omega) / kT


def hermitian(x):
    a = np.reshape(x, (M, M))
    return (a + a.T) / 2 + 0.5j * (a - a.T)


def direct_minimum(h_mu, kT, start):
    return minimize(lambda x: fock_omega(hermitian(x), h_mu, kT), start,
                    method='BFGS', jac='3-point',
                    options={'gtol': 1e-6, 'maxiter': 400})


# ---------- random complex Hamiltonian ----------
rng = np.random.default_rng(7)
kT, mu = 0.5, 0.2
h = hermitian(rng.normal(size=M * M))
w = rng.normal(size=(M,) * 4) + 1j * rng.normal(size=(M,) * 4)
w = w - w.transpose(1, 0, 2, 3)
w = w - w.transpose(0, 1, 3, 2)
w = w + w.transpose(2, 3, 0, 1).conj()
w *= 3 * kT / abs(field_lowest(w))
lam = field_lowest(w)
assert lam < 0 and 4 * kT + lam > 0
H = one_body(h) + two_body(w)
NUM = one_body(ONE)
H_mu = H - mu * NUM
assert np.allclose(H, H.conj().T)

# Partition function, density matrix, energy and entropy of a trial operator.
K = hermitian(rng.normal(size=M * M))
weight = matfun(one_body(K), lambda e: np.exp(-e))
Z = np.trace(weight).real
g_fock = np.array([[np.trace(weight @ HOP[p, r]) / Z for p in range(M)]
                   for r in range(M)])
g = matfun(K, lambda e: expit(-e))
energy, entropy = fock_average(K, H)
assert np.isclose(Z, np.prod(1 + np.exp(-np.linalg.eigvalsh(K))), rtol=1e-11)
assert np.allclose(g_fock, g, atol=1e-11)
assert abs(energy - trace(h, g) - 0.5 * trace(field(w, g), g)) < 1e-10
assert abs(entropy - entropy_of(g)) < 1e-10

# Self-consistent solution against direct minimization over K.
g0 = scf(h, w, mu, kT, 0.5 * ONE)
om0 = hf_omega(h, w, mu, kT, g0)
best = direct_minimum(H_mu, kT, rng.normal(size=M * M))
g_best = matfun(hermitian(best.x), lambda e: expit(-e))
om_ex = exact_thermo(H_mu, kT)[0]
assert abs(best.fun - om0) < 1e-7
assert np.abs(g_best - g0).max() < 1e-4
assert om_ex < om0

# Levels: energy is linear in each occupation, with slope eps_k.
eps, orb = np.linalg.eigh(h + field(w, g0))
occ = expit(-(eps - mu) / kT)
for k in range(M):
    e_side = []
    for value in (0.1, 0.35, 0.9):
        n = occ.copy()
        n[k] = value
        e_side.append(fock_average(exponent((orb * n) @ orb.conj().T), H)[0])
    assert abs((e_side[2] - e_side[0]) / 0.8 - eps[k]) < 1e-8
    assert abs((e_side[1] - e_side[0]) / 0.25 - eps[k]) < 1e-8

# Occupations 0 and 1 are never optimal at T > 0.
P = orb[:, :2] @ orb[:, :2].conj().T
edge = [fock_omega(np.log((1 - x) / x) * (ONE - 2 * P), H_mu, kT)
        for x in (1e-6, 1e-12)]
assert edge[0] < edge[1]

# Exact comparison with other trial states, quadratic lower bound, Gibbs bound.
for _ in range(20):
    K = hermitian(rng.normal(size=M * M))
    g = matfun(K, lambda e: expit(-e))
    d = g - g0
    rel = (trace(g, matfun(g, np.log) - matfun(g0, np.log))
           + trace(ONE - g, matfun(ONE - g, np.log) - matfun(ONE - g0, np.log)))
    om = fock_omega(K, H_mu, kT)
    assert abs(om - om0 - kT * rel - 0.5 * trace(field(w, d), d)) < 1e-9
    assert rel >= 2 * trace(d, d) - 1e-12
    assert om - om0 >= (2 * kT + lam / 2) * trace(d, d) - 1e-10
    assert om > om_ex

# Thermodynamic derivatives of the self-consistent value.
def solved(mu_, kT_, scale=1.0):
    return hf_omega(h, scale * w, mu_, kT_, scf(h, scale * w, mu_, kT_, g0))


step = 1e-4
n_diff = -(solved(mu + step, kT) - solved(mu - step, kT)) / (2 * step)
s_diff = -(solved(mu, kT + step) - solved(mu, kT - step)) / (2 * step)
assert abs(n_diff - np.trace(g0).real) < 1e-6
assert abs(s_diff - entropy_of(g0)) < 1e-6

# Error of the bound is second order in the interaction.
gaps = []
for scale in (0.002, 0.001):
    H_weak = one_body(h - mu * ONE) + scale * two_body(w)
    gaps.append(solved(mu, kT, scale) - exact_thermo(H_weak, kT)[0])
ratio = gaps[0] / gaps[1]
assert abs(ratio - 4) < 0.1

print("RANDOM MODEL (arbitrary energy unit)")
print(f"kT = {kT}, mu = {mu}, lowest field eigenvalue = {lam:.4f}")
print(f"Omega, direct minimization = {best.fun:.7f}")
print(f"Omega, self-consistent     = {om0:.7f}")
print(f"Omega, exact               = {om_ex:.7f}")
print(f"gap ratio on halving weak interaction = {ratio:.4f}")

# ---------- Hubbard dimer; modes 1up, 2up, 1down, 2down ----------
t, U = 1.0, 4.0
mu = U / 2
h = np.kron(np.eye(2), np.array([[0.0, -t], [-t, 0.0]]))
w = np.zeros((M,) * 4)
for p, q in ((0, 2), (1, 3)):
    w[p, q, p, q] = w[q, p, q, p] = U
    w[p, q, q, p] = w[q, p, p, q] = -U
H_mu = one_body(h - mu * ONE) + two_body(w)
stagger = np.diag([1.0, -1.0, -1.0, 1.0])
root = np.sqrt(U**2 + 16 * t**2)
spectrum = ([0.0] * 3 + [-U / 2 - t] * 4 + [-U / 2 + t] * 4 + [-U] * 3
            + [(-U - root) / 2, (-U + root) / 2])
assert np.allclose(np.sort(spectrum), np.linalg.eigvalsh(H_mu), atol=1e-10)
assert abs(field_lowest(w) + U) < 1e-10
kTc = t / (2 * np.arctanh(2 * t / U))


def dimer_closed(kT, broken):
    R = t
    if broken and kT < kTc:
        R = brentq(lambda x: U / (2 * x) * np.tanh(x / (2 * kT)) - 1,
                   t, U, xtol=1e-14)
    m = np.sqrt(max(R**2 - t**2, 0.0)) / U
    omega = -4 * kT * np.log(2 * np.cosh(R / (2 * kT))) - U / 2 + 2 * U * m**2
    return m, R, omega


def curvature(kT, delta=1e-3):
    """Change of Omega per delta^2 when a staggered moment delta is imposed."""
    g = fermi(h + 0.5 * U * ONE, mu, kT)
    return (fock_omega(exponent(g + delta * stagger), H_mu, kT)
            - fock_omega(exponent(g), H_mu, kT)) / delta**2


curv = curvature(0.5)
assert abs(curv - (4 * t / np.tanh(t / (2 * 0.5)) - 2 * U)) < 1e-4
assert curvature(0.98 * kTc) < 0 < curvature(1.02 * kTc)

print("HUBBARD DIMER (energies in t, entropy in k)")
print(f"t = {t}, U = {U}, mu = {mu}")
print(f"kTc of symmetric solution = {kTc:.6f}")
print(f"uniqueness guaranteed above kT = {-field_lowest(w) / 4:.6f}")
print("kT     m        Om_sym     Om_HF      Om_exact   gap")
for kT in (0.25, 0.5, 0.75, 1.25, 2.0):
    m, R, om_hf = dimer_closed(kT, True)
    om_sym = dimer_closed(kT, False)[2]
    g = scf(h, w, mu, kT, 0.5 * ONE + 0.2 * stagger)
    om_ex = exact_thermo(H_mu, kT)[0]
    g_sym = fermi(h + 0.5 * U * ONE, mu, kT)
    assert np.abs(fermi(h + field(w, g_sym), mu, kT) - g_sym).max() < 1e-12
    assert abs(fock_omega(exponent(g_sym), H_mu, kT) - om_sym) < 1e-9
    assert abs(g[0, 0].real - 0.5 - m) < 1e-8
    assert abs(fock_omega(exponent(g), H_mu, kT) - om_hf) < 1e-9
    assert om_ex < om_hf <= om_sym + 1e-12
    print(f"{kT:<5} {m:8.6f} {om_sym:10.6f} {om_hf:10.6f} "
          f"{om_ex:10.6f} {om_hf - om_ex:9.6f}")

# Details at one temperature, with a direct search for the global minimum.
kT = 0.5
m, R, om_hf = dimer_closed(kT, True)
found = [direct_minimum(H_mu, kT, rng.normal(size=M * M)).fun for _ in range(5)]
assert abs(min(found) - om_hf) < 1e-6
g = scf(h, w, mu, kT, 0.5 * ONE + 0.2 * stagger)
eps = np.linalg.eigvalsh(h + field(w, g))
assert np.allclose(eps, [mu - R, mu - R, mu + R, mu + R], atol=1e-7)
occ = expit(-(eps - mu) / kT)
mean_hf, s_hf = fock_average(exponent(g), H_mu)
om_ex, mean_ex, s_ex = exact_thermo(H_mu, kT)
level_part = -kT * np.sum(np.logaddexp(0, -(eps - mu) / kT))
double_count = 0.5 * trace(field(w, g), g)
assert abs(level_part - double_count - om_hf) < 1e-9
f_sym = expit(np.array([t, -t]) / kT)

print(f"DETAILS AT kT = {kT} t")
print(f"symmetric levels = {mu - t:.6f}, {mu + t:.6f}")
print(f"symmetric occupations = {f_sym[0]:.6f}, {f_sym[1]:.6f}")
print(f"symmetric curvature d(Omega)/m^2 = {curv:.6f}")
print(f"m = {m:.6f}, R = {R:.6f}")
print(f"site-1 occupations up, down = {g[0, 0].real:.6f}, {g[2, 2].real:.6f}")
print(f"HF levels (each twice) = {eps[0]:.6f}, {eps[2]:.6f}")
print(f"HF occupations = {occ[0]:.6f}, {occ[2]:.6f}")
print(f"HF particle number = {np.trace(g).real:.6f}")
print(f"level part of Omega = {level_part:.6f}")
print(f"double-counting term subtracted = {double_count:.6f}")
print(f"Omega HF = {om_hf:.6f}, direct search = {min(found):.6f}")
print(f"Omega exact = {om_ex:.6f}, gap = {om_hf - om_ex:.6f}")
print(f"<H - mu N>: HF = {mean_hf:.6f}, exact = {mean_ex:.6f}")
print(f"entropy: HF = {s_hf:.6f}, exact = {s_ex:.6f}")
print("tests ok")
```

Printed output:

```
RANDOM MODEL (arbitrary energy unit)
kT = 0.5, mu = 0.2, lowest field eigenvalue = -1.5000
Omega, direct minimization = -2.6836979
Omega, self-consistent     = -2.6836979
Omega, exact               = -2.7425166
gap ratio on halving weak interaction = 4.0011
HUBBARD DIMER (energies in t, entropy in k)
t = 1.0, U = 4.0, mu = 2.0
kTc of symmetric solution = 0.910239
uniqueness guaranteed above kT = 1.000000
kT     m        Om_sym     Om_HF      Om_exact   gap
0.25  0.432623  -4.018150  -4.500336  -4.854924  0.354588
0.5   0.408293  -4.253856  -4.539342  -5.087098  0.547756
0.75  0.296406  -4.701888  -4.756382  -5.476556  0.720174
1.25  0.000000  -5.855503  -5.855503  -6.475146  0.619643
2.0   0.000000  -7.792616  -7.792616  -8.239071  0.446455
DETAILS AT kT = 0.5 t
symmetric levels = 1.000000, 3.000000
symmetric occupations = 0.880797, 0.119203
symmetric curvature d(Omega)/m^2 = -2.747851
m = 0.408293, R = 1.915008
site-1 occupations up, down = 0.908293, 0.091707
HF levels (each twice) = 0.084992, 3.915008
HF occupations = 0.978752, 0.021248
HF particle number = 2.000000
level part of Omega = -3.872970
double-counting term subtracted = 0.666372
Omega HF = -4.539342, direct search = -4.539342
Omega exact = -5.087098, gap = 0.547756
<H - mu N>: HF = -4.333628, exact = -4.428402
entropy: HF = 0.411428, exact = 1.317392
tests ok
```
